# Atomic natural orbital contraction from an averaged density matrix

## Setting and conventions

**State.** An $N$-electron atom is described in $LS$ coupling by a normalised multiplet $|LM_L\rangle$, $M_L=-L,\dots,L$, at fixed total spin and spin projection. Angular momenta are in units of $\hbar$, with Condon–Shortley phases. For the $^3P$ term of oxygen, $N=8$ and $L=1$.

**Primitives.** The states are built from orbitals in the span of

$$\chi_{alm}=R_{al}(r)\,Y_{lm}(\Omega),\qquad a=1,\dots,K_l,\quad m=-l,\dots,l .$$

The finitely many radial functions are real, normalised and linearly independent for each $l$. The overlap matrix $S^l_{ab}=\int R_{al}R_{bl}\,r^2dr$ is therefore positive definite.

**Density.** Let $o$ be a spin-free one-electron operator and $\hat O=\sum_i o(i)$. The spin-summed density operator of one component is defined by $\operatorname{tr}(\gamma^{M_L}o)=\langle LM_L|\hat O|LM_L\rangle$ and has trace $N$. Its average defines the matrix $D$:

$$\bar\gamma=\frac1{2L+1}\sum_{M_L}\gamma^{M_L}=\sum_{\mu\nu}|\chi_\mu\rangle D_{\mu\nu}\langle\chi_\nu|,\qquad \mu=(a,l,m).$$

Thus $D$ holds expansion coefficients, and the matrix elements $\langle\chi_\mu|\bar\gamma|\chi_\nu\rangle$ form $SDS$.

**Contraction.** Fix $l$ and drop its label. A $K\times M$ matrix $C$ of full column rank defines $M$ radial functions $\sum_aR_aC_{aj}$, used for every $m$. With $P_C$ the orthogonal projector on these $(2l+1)M$ orbitals, the retained electron number is $\mathcal N(C)=\operatorname{tr}(P_C\bar\gamma)$.

## Statement

**(i)** The averaged matrix is block diagonal in $l$ and $m$ and independent of $m$:

$$D_{alm,\,bl'm'}=\delta_{ll'}\,\delta_{mm'}\,D^l_{ab}.\tag{1}$$

The contracted functions have overlap $C^\dagger SC$, so (1) implies

$$\mathcal N(C)=(2l+1)\operatorname{tr}\!\left[(C^\dagger SC)^{-1}C^\dagger SDS\,C\right].\tag{2}$$

**(ii)** In each block, the atomic natural orbitals (ANOs) $\varphi_j$ have coefficient vectors that solve

$$SDS\,c_j=n_jS\,c_j,\qquad c_i^\dagger Sc_j=\delta_{ij},\qquad n_1\ge\dots\ge n_K .\tag{3}$$

Every contraction to $M$ functions obeys

$$\mathcal N(C)\le(2l+1)\sum_{j=1}^{M}n_j ,\tag{4}$$

with equality for $C=(c_1,\dots,c_M)$.

**(iii)** Let $F$ primitives be added to the basis as free, uncontracted functions. Setting their coefficients to zero in all contractions leaves the span unchanged. Number the free primitives last and split $C$ into its first $K-F$ rows $C_1$ and its last $F$ rows $C_2$. The span then has radial dimension $F+\operatorname{rank}C_1$.

## Route A: commutators, weights and column operations

### A1. Symmetry

The many-electron ensemble is

$$W=\frac1{2L+1}\sum_{M_L}|LM_L\rangle\langle LM_L| .$$

Each Cartesian component $\hat L_k$ is Hermitian and maps the multiplet into itself. There $W$ is a multiple of the identity, and on the complement it is zero. Hence $[W,\hat L_k]=0$.

The commutator $[\hat L_k,\hat O]$ is the one-electron operator built from $[l_k,o]$. Cyclic invariance of the trace gives

$$\operatorname{tr}\big([\bar\gamma,l_k]\,o\big)=\operatorname{tr}\big(\bar\gamma\,[l_k,o]\big)=\operatorname{Tr}\big(W[\hat L_k,\hat O]\big)=\operatorname{Tr}\big([W,\hat L_k]\,\hat O\big)=0 .$$

Since $o$ is arbitrary, $[\bar\gamma,l_k]=0$. So $\bar\gamma$ commutes with $\mathbf l^2$ and $l_z$, and its elements between different $l$ or different $m$ vanish.

Write $G^{m}_{ab}=\langle\chi_{alm}|\bar\gamma|\chi_{blm}\rangle$. Take $\bar\gamma\,l_+=l_+\bar\gamma$ between $\langle\chi_{a,l,m+1}|$ and $|\chi_{blm}\rangle$:

$$\sqrt{l(l+1)-m(m+1)}\;\big(G^{m+1}_{ab}-G^{m}_{ab}\big)=0 .$$

The root is nonzero for $-l\le m<l$, so all $G^m$ equal one matrix $G$. The overlap has the same block structure, and $D=S^{-1}GS^{-1}$ inherits it. This proves (i).

### A2. Maximum

The occupation of a normalised orbital is $c^\dagger SDS\,c$. Make it stationary under $c^\dagger Sc=1$ with a multiplier $n$. Variation of $c^\dagger$ gives $SDS\,c=nSc$.

Because $SDS$ is Hermitian and $S$ is positive definite, there are $K$ solutions that can be chosen $S$-orthonormal. Each $n_j$ is the mean occupation of a spatial orbital, so $0\le n_j\le2$. At fixed $l$ and $m$,

$$\bar\gamma=\sum_{j=1}^Kn_j|\varphi_j\rangle\langle\varphi_j| .$$

Let $P$ project on any $M$-dimensional subspace of this block, and put $p_j=\langle\varphi_j|P|\varphi_j\rangle$. Then

$$0\le p_j\le1,\qquad\sum_jp_j=M,\qquad\mathcal N=(2l+1)\sum_jn_jp_j .$$

The sum rule reads $\sum_{j\le M}(1-p_j)=\sum_{j>M}p_j$. Multiplying it by $n_M$ and inserting it gives

$$\sum_{j\le M}n_j-\sum_jn_jp_j=\sum_{j\le M}(n_j-n_M)(1-p_j)+\sum_{j>M}(n_M-n_j)\,p_j .\tag{5}$$

Every term on the right is non-negative, which proves (4). The first $M$ ANOs have $p_j=1$ for $j\le M$ and $p_j=0$ otherwise, so they attain the bound. If $n_M>n_{M+1}$, equality forces $p_j=0$ for all $j>M$, and the maximising subspace is unique.

### A3. Free primitives

Collect the contractions and the free primitives as columns, before and after the deletion:

$$B=\begin{pmatrix}C_1&0\\C_2&1_F\end{pmatrix},\qquad B'=\begin{pmatrix}C_1&0\\0&1_F\end{pmatrix}.$$

Block multiplication gives

$$B'=BT,\qquad T=\begin{pmatrix}1_M&0\\-C_2&1_F\end{pmatrix},\qquad\det T=1 .$$

Since $T$ is invertible, $B$ and $B'$ have the same column space. The block-diagonal $B'$ has rank $F+\operatorname{rank}C_1$. This proves (iii).

## Route B: tensor operators, interlacing and projection

### B1. Symmetry

Orthonormalise the radial functions of each $l$ as $\tilde R_a=\sum_bR_b\,(S^{-1/2})_{ba}$. In this basis define the spin-summed operators

$$E_{alm,\,bl'm'}=\sum_\sigma\hat a^\dagger_{alm\sigma}\hat a_{bl'm'\sigma}.$$

Under orbital rotations $\hat a^\dagger_{alm\sigma}$ is component $m$ of a tensor of rank $l$. Likewise $(-1)^{l'-m'}\hat a_{bl'm'\sigma}$ is component $-m'$ of a tensor of rank $l'$. Clebsch–Gordan coupling gives irreducible tensors of rank $\kappa$:

$$T^\kappa_q(al,bl')=\sum_{mm'}(-1)^{l'-m'}\langle l\,m;\,l'\,{-m'}|\kappa q\rangle\,E_{alm,\,bl'm'} .$$

The coupling is orthogonal, so its inverse is

$$E_{alm,\,bl'm'}=(-1)^{l'-m'}\sum_{\kappa q}\langle l\,m;\,l'\,{-m'}|\kappa q\rangle\,T^\kappa_q .\tag{6}$$

The Wigner–Eckart theorem fixes the dependence on $M_L$:

$$\langle LM_L|T^\kappa_q|LM_L\rangle=(-1)^{L-M_L}\begin{pmatrix}L&\kappa&L\\-M_L&q&M_L\end{pmatrix}\langle L\|T^\kappa\|L\rangle .$$

The phase $(-1)^{L-M_L}$ is $\sqrt{2L+1}$ times the same $3j$ symbol at $\kappa=q=0$. Orthogonality of the $3j$ symbols therefore gives

$$\sum_{M_L}(-1)^{L-M_L}\begin{pmatrix}L&\kappa&L\\-M_L&q&M_L\end{pmatrix}=\sqrt{2L+1}\;\delta_{\kappa0}\,\delta_{q0}.$$

The average thus removes every rank $\kappa>0$ from (6). The remaining coefficient is $\langle l\,m;l'\,{-m'}|00\rangle=\delta_{ll'}\delta_{mm'}(-1)^{l-m}/\sqrt{2l+1}$, and its phase cancels that in (6):

$$\overline{\langle E_{alm,\,bl'm'}\rangle}=\delta_{ll'}\,\delta_{mm'}\,\rho^l_{ba},\qquad\rho^l_{ba}=\frac{\langle L\|T^0(al,bl)\|L\rangle}{\sqrt{(2L+1)(2l+1)}} .$$

Here $\rho$ is the matrix of $\bar\gamma$ in the orthonormal basis, and it contains no $m$. Transforming back, $D=S^{-1/2}\rho\,S^{-1/2}$, which proves (i).

### B2. Maximum

Diagonalise the Hermitian matrix $\rho=S^{1/2}DS^{1/2}$:

$$\rho\,u_j=n_ju_j,\qquad u_i^\dagger u_j=\delta_{ij},\qquad n_1\ge\dots\ge n_K .$$

Substituting $u_j=S^{1/2}c_j$ and multiplying from the left by $S^{1/2}$ gives (3).

For any contraction, $U=S^{1/2}C\,(C^\dagger SC)^{-1/2}$ has orthonormal columns. Let $U^\dagger\rho\,U$ have eigenvalues $\nu_1\ge\dots\ge\nu_M$ and orthonormal eigenvectors $v_j$. By (2), $\mathcal N=(2l+1)\sum_j\nu_j$.

For each $j\le M$ compare two subspaces:

- The span of $Uv_1,\dots,Uv_j$ has dimension $j$. Its unit vectors obey $x^\dagger\rho x\ge\nu_j$.
- The span of $u_j,\dots,u_K$ has dimension $K-j+1$. Its unit vectors obey $x^\dagger\rho x\le n_j$.

The dimensions add to $K+1$, so the two subspaces share a unit vector $x$. For it,

$$\nu_j\le x^\dagger\rho\,x\le n_j .\tag{7}$$

Summing over $j$ gives (4). The choice $U=(u_1,\dots,u_M)$ makes every $\nu_j=n_j$ and attains the bound. This proves (ii).

### B3. Free primitives

Let $\mathcal F$ be the span of the free primitives, $P_{\mathcal F}$ its orthogonal projector and $Q=1-P_{\mathcal F}$. For contracted functions $\phi_1,\dots,\phi_M$, each $P_{\mathcal F}\phi_j$ lies in $\mathcal F$. The total span is therefore the orthogonal sum

$$\mathcal F\oplus\operatorname{span}(Q\phi_1,\dots,Q\phi_M).$$

Partition $S$ like the rows of $C$. On coefficient vectors,

$$Q\begin{pmatrix}C_1\\C_2\end{pmatrix}=\begin{pmatrix}C_1\\-S_{22}^{-1}S_{21}C_1\end{pmatrix}.$$

This result differs from $C$ by free primitives and is orthogonal to each of them, which identifies it as the projection. It does not contain $C_2$, so the span is the same for $C_2=0$.

The projected functions have the overlap matrix

$$C_1^\dagger\big(S_{11}-S_{12}S_{22}^{-1}S_{21}\big)C_1 .$$

The bracket is a Schur complement of a positive definite matrix and is itself positive definite. The projected functions thus span $\operatorname{rank}C_1$ dimensions. This proves (iii).

Any space containing $\mathcal F$ has the form $\mathcal F\oplus\mathcal V$ with $\mathcal V\perp\mathcal F$. For each $m$ it retains $\operatorname{tr}(P_{\mathcal F}\bar\gamma)+\operatorname{tr}(P_{\mathcal V}Q\bar\gamma Q)$ electrons. By (ii), the best $\mathcal V$ of dimension $M\le K-F$ is spanned by the $M$ leading eigenvectors of $Q\bar\gamma Q$ in the range of $Q$.

## Oxygen $^3P$

### One configuration

Take $1s^22s^22p^4$ with spin projection 1. Three spin-up electrons fill $m=1,0,-1$, and the spin-down $2p$ electron has $m=M_L$. The $2p$ occupations are

$$1+\delta_{mM_L}=\tfrac43+\tfrac12\,mM_L+\tfrac16\,(3m^2-2)(3M_L^2-2).$$

The three terms are the ranks $\kappa=0,1,2$ of B1. The last two sum to zero over $M_L$, leaving $4/3$ for each $m$.

### A correlated model

Take five $p$ primitives $R_a\propto r\,e^{-\zeta_ar^2}$ with $\zeta_{a+1}=\zeta_a/\beta$ and an assumed ratio $\beta$ = 3. The fifth is the most diffuse, and

$$S_{ab}=\left[\frac{2\beta^{(a-b)/2}}{1+\beta^{\,a-b}}\right]^{5/2}.$$

The $2p$ vector $f$, with $f^TSf=1$, is proportional to the assumed coefficients (0.02, 0.1, 0.3, 0.5, 0.3). With an assumed weight $w$ = 0.02, replace the $2s^2$ pair by a $^1S$ pair $g$ in the $p$ space:

$$\Psi_{M_L}=\sqrt{1-w}\;|1s^22s^22p^4\rangle+\sqrt w\;|1s^2\,g\,2p^4\rangle ,$$

$$g=\sum_{ab}t_{ab}R_a(r_1)R_b(r_2)\,\frac1{\sqrt3}\sum_mY_{1m}(\Omega_1)Y^*_{1m}(\Omega_2).$$

Assume $t\propto XX^T$ with $X=1-ff^TS$, normalised by $\operatorname{tr}(tStS)=1$. Then $tSf=0$, so $g$ contains no $2p$ component and its density adds to that of the other electrons. The two configurations differ in the orbitals of two electrons and give no cross term in $\gamma$. Integrating one electron out of $g$ yields the averaged $p$ block

$$D=\tfrac43\,ff^T+\tfrac23\,w\;tSt,\qquad 3\operatorname{tr}(DS)=4+2w .$$

The first ANO is $f$, with $n_1=4/3$. The table gives the model's solutions of (3) and the lost electron number $\Delta=4+2w-\mathcal N$ from (2).

| $M$ | $n_M$ | $\Delta$, first $M$ ANOs | $\Delta$, $M$ most diffuse primitives |
|---|---|---|---|
| 1 | 4/3 | 0.0400 | 1.82 |
| 2 | 0.0114 | 0.00573 | 0.357 |
| 3 | 0.00168 | 6.90 × 10⁻⁴ | 0.0450 |
| 4 | 2.12 × 10⁻⁴ | 5.54 × 10⁻⁵ | 0.00532 |
| 5 | 1.85 × 10⁻⁵ | 0 | 0 |

Now keep two ANOs and free the fifth primitive.

- With the full ANOs, $\Delta$ = 0.00165. With their fifth coefficients deleted, $\Delta$ = 0.00165, as (iii) requires.
- The two shortened functions are no longer orthogonal. After normalisation their overlap has magnitude 0.335.
- Deleting the coefficients without including the free primitive changes the span and raises $\Delta$ to 0.230.
- The best three-function space containing that primitive follows from $Q\bar\gamma Q$ and has $\Delta$ = 0.00161. This is below the loss with two ANOs plus the primitive, and above the loss with three ANOs.

## What each route assumes

**Both routes** use a spin-summed density, complete $m$ shells with common radial functions, and a positive definite $S$. Both use equal weights over the multiplet. With normalised weights $x_{M_L}$, the $2p^4$ occupations are $1+x_m$, so independence of $m$ requires equal weights. Neither route uses a Hamiltonian: the quantity maximised is the electron number, for a given density and a given $M$ in each $l$.

**Route A.**

- A1 needs $[W,\hat L_k]=0$ and the one-electron ladder operators. It therefore covers any rotationally invariant ensemble, including mixtures of several averaged terms.
- A2 needs the spectral theorem and the bounds on the diagonal elements of a projector. The gap $n_M>n_{M+1}$ enters the uniqueness drawn from (5), and is not needed for the bound.
- A3 is linear algebra without a scalar product. It holds for any $C$, whether or not its columns are ANOs.

**Route B.**

- B1 needs states of definite $L$ in standard phases, so that the Wigner–Eckart theorem applies. It also identifies what the average removes: the ranks $1\le\kappa\le2L$. For a single $^3P$ component, the triangle rule admits an $s$–$d$ block through $\kappa=2$.
- B2 needs $S^{-1/2}$ and a finite $K$ for the dimension count. Its result (7) is stronger than (4), since it bounds each retained occupation separately.
- B3 needs the scalar product and an invertible $S_{22}$, which follows from $S>0$. It holds for any $C$, and it also gives the optimum when the free primitives are prescribed.